# El-Sayed's rule as a cross product of p orbitals: a numerical check

```python
"""El-Sayed's rule from one-centre angular momentum.

Result under test: with h = (alpha^2/2) sum_A Z_A xi_A(r_A) l_A, H = sum h.s,
the one-centre coupling of two orbitals with p vectors a_A and b_A is
-i sum_A zeta_A (a_A x b_A), zeta_A = (alpha^2/2) Z_A <xi>_A.
It is large for n with pi (perpendicular p vectors) and zero for pi with pi.
In a planar p basis the pi-pi coupling has three-centre terms only.
Z_A: effective charge, neutralized by a Gaussian cloud of parameter beta_A;
xi = -(1/r) d/dr [erfc(beta r)/r]; k: Slater 2p exponent; s: electron spin.
Hartree atomic units. Parameters are round model values.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.special import erfc
from pyscf import gto

alpha = constants.fine_structure
to_cm = constants.physical_constants[
    "hartree-inverse meter relationship"][0] / 100
rng = np.random.default_rng(4)
norm = np.linalg.norm

# --- Rotation of p and d orbitals, by symbolic differentiation
x, y, z = sp.symbols("x y z", real=True)
radial = sp.exp(-sp.sqrt(x**2 + y**2 + z**2))


def l_z(f):
    return -sp.I * (x * sp.diff(f, y) - y * sp.diff(f, x))


assert sp.simplify(l_z(y * radial) + sp.I * x * radial) == 0
assert sp.simplify(l_z(z * radial)) == 0
assert sp.simplify(l_z(x * z * radial) - sp.I * y * z * radial) == 0

# --- State couplings in Fock space: orbitals 0,1 filled and 2,3 empty
n_orb = 4
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])
ann = []
for j in range(2 * n_orb):
    op = np.eye(1)
    for m in range(2 * n_orb):
        op = np.kron(op, parity if m < j else lower if m == j else np.eye(2))
    ann.append(op)
cre = [op.T for op in ann]
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def spin_operator(h):
    """Many-electron operator sum_k h_k s_k for orbital matrices h[k]."""
    total = np.zeros((4**n_orb, 4**n_orb), complex)
    for p in range(n_orb):
        for q in range(n_orb):
            for s in range(2):
                for t in range(2):
                    value = 0.5 * np.dot(h[:, p, q], pauli[:, s, t])
                    if value != 0:
                        total += value * (cre[2 * p + s] @ ann[2 * q + t])
    return total


vacuum = np.zeros(4**n_orb)
vacuum[0] = 1
ground = cre[0] @ (cre[1] @ (cre[2] @ (cre[3] @ vacuum)))


def excite(i, a, s_to, s_from):
    return cre[2 * a + s_to] @ (ann[2 * i + s_from] @ ground)


def singlet(i, a):
    return (excite(i, a, 0, 0) + excite(i, a, 1, 1)) / np.sqrt(2)


def triplet(i, a):
    return [(excite(i, a, 0, 0) - excite(i, a, 1, 1)) / np.sqrt(2),
            excite(i, a, 0, 1), excite(i, a, 1, 0)]


def strength(bra, H, kets):
    return np.sqrt(sum(abs(bra @ (H @ ket))**2 for ket in kets))


spin_squared = np.zeros((4**n_orb, 4**n_orb), complex)
for k in range(3):
    unit = np.zeros((3, n_orb, n_orb))
    unit[k] = np.eye(n_orb)
    component = spin_operator(unit)
    spin_squared += component @ component
assert np.allclose(spin_squared @ singlet(0, 2), 0)
for state in triplet(0, 2):
    assert np.allclose(spin_squared @ state, 2 * state)

A = rng.normal(size=(3, n_orb, n_orb))
h_test = -1j * (A - A.transpose(0, 2, 1))
H = spin_operator(h_test)
assert np.isclose(strength(singlet(0, 2), H, triplet(1, 2)),
                  norm(h_test[:, 0, 1]) / 2)
assert np.isclose(strength(singlet(0, 2), H, triplet(0, 3)),
                  norm(h_test[:, 2, 3]) / 2)
assert np.isclose(strength(ground, H, triplet(0, 2)),
                  norm(h_test[:, 0, 2]) / np.sqrt(2))
assert strength(singlet(0, 2), H, triplet(0, 2)) < 1e-12

# Signed M=0 formula and largest coupling within four excitations
h_axis = h_test.copy()
h_axis[:2] = 0
H_axis = spin_operator(h_axis)
pairs = [(0, 2), (0, 3), (1, 2), (1, 3)]
block = np.array([[singlet(*p) @ (H_axis @ triplet(*q)[0]) for q in pairs]
                  for p in pairs])
hz = h_axis[2]
formula = np.array([[0.5 * ((i == j) * hz[a, b] - (a == b) * hz[j, i])
                     for j, b in pairs] for i, a in pairs])
assert np.allclose(block, formula)
assert np.isclose(norm(block, 2), (abs(hz[0, 1]) + abs(hz[2, 3])) / 2)

# --- Gaussian expansion of a Slater 2p orbital of unit exponent
exponents = 0.05 * 2.3**np.arange(10)
g_norm = np.sqrt((2 * exponents)**2.5 / (3 * np.sqrt(np.pi) / 8))
overlap = (2 * np.sqrt(np.outer(exponents, exponents))
           / np.add.outer(exponents, exponents))**2.5
target = np.array([
    quad(lambda r: np.sqrt(4 / 3) * g * r**4 * np.exp(-r - e * r * r),
         0, min(40, 12 / np.sqrt(e)), epsabs=1e-13)[0]
    for e, g in zip(exponents, g_norm)])
coefficients = np.linalg.solve(overlap, target)
fit_overlap = target @ coefficients / np.sqrt(
    coefficients @ overlap @ coefficients)
assert fit_overlap > 0.9999


def p_shell(k):
    return [[1] + [[float(e * k * k), float(c)]
                   for e, c in zip(exponents, coefficients)]]


def field_factor(r, beta):
    """Screened field divided by the field of the bare charge."""
    return erfc(beta * r) + (2 * beta * r / np.sqrt(np.pi)
                             * np.exp(-(beta * r)**2))


def mean_xi(k, beta):
    """Average of xi over a Slater 2p orbital."""
    return 4 * k**5 / 3 * quad(
        lambda r: r * np.exp(-2 * k * r) * field_factor(r, beta), 0, 30)[0]


def nuclear_terms(mol, betas):
    """Bare and screened l-terms about each centre, up to a common phase."""
    bare, screened = [], []
    for centre, beta in zip(mol.atom_coords(), betas):
        with mol.with_rinv_origin(centre):
            point = mol.intor("int1e_prinvxp", comp=3)
            with mol.with_rinv_zeta(beta**2):
                cloud = mol.intor("int1e_prinvxp", comp=3)
        bare.append(point)
        screened.append(point - cloud)
    return np.array(bare), np.array(screened)


# --- Carbonyl model: light atom C, heavy atom O, bond along z
k_C, k_O, Z_C, Z_O = 1.6, 2.2, 4.0, 6.0
beta_C, beta_O = 1.0, 1.3
bond = 2.3
xi_C, xi_O = mean_xi(k_C, beta_C), mean_xi(k_O, beta_O)
zeta_C = alpha**2 / 2 * Z_C * xi_C
zeta_O = alpha**2 / 2 * Z_O * xi_O
carbonyl = gto.M(atom=[["H1", (0, 0, 0)], ["H2", (0, 0, bond)]],
                 basis={"H1": p_shell(k_C), "H2": p_shell(k_O)},
                 unit="Bohr", verbose=0)
S = carbonyl.intor("int1e_ovlp")
assert np.allclose(np.diag(S), 1)
_, terms = nuclear_terms(carbonyl, [beta_C, beta_O])
for _ in range(5):
    a, b = rng.normal(size=(2, 3))
    integral = np.einsum("a,kab,b->k", a, terms[1][:, 3:, 3:], b)
    expected = xi_O * np.cross(a, b)
    error = min(norm(integral - expected), norm(integral + expected))
    assert error < 0.01 * norm(a) * norm(b) * xi_O
h_CO = alpha**2 / 2 * np.einsum("n,nkab->kab", [Z_C, Z_O], terms)

S_pi = S[np.ix_([0, 3], [0, 3])]
pi_weights = np.array([0.6, 0.8])
pi = pi_weights / np.sqrt(pi_weights @ S_pi @ pi_weights)
image = S_pi @ pi
pi_star = np.array([-image[1], image[0]])
pi_star /= np.sqrt(pi_star @ S_pi @ pi_star)
assert abs(pi @ S_pi @ pi_star) < 1e-12
# The lone pair n is p_y on O
h_n_pi = norm(h_CO[:, 4, [0, 3]] @ pi)
h_n_star = norm(h_CO[:, 4, [0, 3]] @ pi_star)
one_pi, one_star = zeta_O * abs(pi[1]), zeta_O * abs(pi_star[1])
assert abs(h_n_pi / one_pi - 1) < 0.3
assert abs(h_n_star / one_star - 1) < 0.3
V_elsayed, V_ground = h_n_pi / 2, h_n_star / np.sqrt(2)

# --- Planar hexagonal ring of the light atom
side = 2.6
angles = np.arange(6) * np.pi / 3
positions = side * np.column_stack(
    [np.cos(angles), np.sin(angles), np.zeros(6)])
ring = gto.M(atom=[["H", tuple(p)] for p in positions],
             basis={"H": p_shell(k_C)}, unit="Bohr", verbose=0)
bare_terms, ring_terms = nuclear_terms(ring, [beta_C] * 6)
pi_terms = ring_terms[:, :, 2::3, 2::3]
assert np.max(abs(pi_terms[:, :2])) < 1e-9
two_centre = max(abs(pi_terms[B, 2, a, c]) for B in range(6)
                 for a in range(6) for c in range(6) if B in (a, c))
assert two_centre < 1e-9
three_centre = np.max(abs(pi_terms[:, 2]))
assert three_centre > 1e-6

# Direct quadrature around atom 1 with true Slater functions on atoms 0 and 2
u, w = np.polynomial.legendre.leggauss(120)
r, wr = 7 * (u + 1), 7 * w
ct, wt = np.polynomial.legendre.leggauss(40)
phi = np.arange(72) * 2 * np.pi / 72
r, ct, phi = np.meshgrid(r, ct, phi, indexing="ij")
weight = wr[:, None, None] * wt[None, :, None] * 2 * np.pi / 72
X = r * np.sqrt(1 - ct**2) * np.cos(phi)
Y = r * np.sqrt(1 - ct**2) * np.sin(phi)
Zc = r * ct
left, right = positions[0] - positions[1], positions[2] - positions[1]
r_left = np.sqrt((X - left[0])**2 + (Y - left[1])**2 + Zc**2)
r_right = np.sqrt((X - right[0])**2 + (Y - right[1])**2 + Zc**2)
density = k_C**5 / np.pi * Zc**2 * np.exp(-k_C * (r_left + r_right))
rotation = -k_C * (Y * right[0] - X * right[1]) / r_right
direct = abs(np.sum(weight * density * rotation
                    * field_factor(r, beta_C) / r))
analytic = abs(pi_terms[1, 2, 0, 2])
assert abs(direct / analytic - 1) < 0.03  # finite Gaussian expansion

S_ring = ring.intor("int1e_ovlp")[2::3, 2::3]


def ring_orbital(values):
    return values / np.sqrt(values @ S_ring @ values)


hole = [ring_orbital(np.cos(angles)), ring_orbital(np.sin(angles))]
electron = [ring_orbital(np.cos(2 * angles)),
            ring_orbital(np.sin(2 * angles))]


def ring_couplings(centre_terms):
    """Hole, electron and in-plane control matrix elements."""
    h = alpha**2 / 2 * Z_C * centre_terms.sum(axis=0)
    h_pi = h[2, 2::3, 2::3]
    return (abs(hole[0] @ h_pi @ hole[1]),
            abs(electron[0] @ h_pi @ electron[1]),
            norm(h[:, 0, 2::3] @ hole[0]))


h_hole, h_electron, h_control = ring_couplings(ring_terms)
V_ring, V_control = (h_hole + h_electron) / 2, h_control / 2
one_control = zeta_C * abs(hole[0][0])
assert abs(h_control / one_control - 1) < 0.4
bare_hole, bare_electron, bare_control = ring_couplings(bare_terms)
V_ring_bare, V_control_bare = (bare_hole + bare_electron) / 2, bare_control / 2
assert V_ring_bare > 2 * V_ring
assert V_control > 10 * V_ring
assert V_elsayed > 10 * V_ring

print(f"Fine-structure constant: {alpha:.8f}")
print(f"Slater exponents C, O: {k_C:.1f}, {k_O:.1f} bohr^-1")
print(f"Effective charges C, O: {Z_C:.1f}, {Z_O:.1f} e")
print(f"Cloud parameters beta C, O: {beta_C:.1f}, {beta_O:.1f} bohr^-1")
print(f"Carbonyl bond length: {bond:.1f} bohr")
print(f"Ring side: {side:.1f} bohr")
print(f"Field factor at one ring side: {field_factor(side, beta_C):.3e}")
print(f"<xi> for C, O: {xi_C:.4f}, {xi_O:.4f} bohr^-3")
print(f"zeta_C: {zeta_C:.4e} hartree")
print(f"zeta_O: {zeta_O:.4e} hartree")
print(f"Unnormalized pi weights C, O: {pi_weights[0]}, {pi_weights[1]}")
print(f"p_x overlap C-O: {S_pi[0, 1]:.4f}")
print(f"pi coefficients C, O: {pi[0]:.4f}, {pi[1]:.4f}")
print(f"pi* coefficients C, O: {pi_star[0]:.4f}, {pi_star[1]:.4f}")
print(f"|h_n,pi| one-centre: {one_pi:.4e} hartree")
print(f"|h_n,pi| all centres: {h_n_pi:.4e} hartree")
print(f"|h_n,pi*| one-centre: {one_star:.4e} hartree")
print(f"|h_n,pi*| all centres: {h_n_star:.4e} hartree")
print(f"1(n pi*)-3(pi pi*) coupling: {V_elsayed:.4e} hartree"
      f" = {V_elsayed * to_cm:.2f} cm^-1")
print(f"S0-3(n pi*) coupling: {V_ground:.4e} hartree"
      f" = {V_ground * to_cm:.2f} cm^-1")
print(f"Largest ring three-centre integral: {three_centre:.4e} bohr^-3")
print(f"Neighbour integral, Gaussian: {analytic:.4e} bohr^-3")
print(f"Neighbour integral, quadrature: {direct:.4e} bohr^-3")
print(f"Ring |h_hole|: {h_hole:.4e} hartree")
print(f"Ring |h_electron|: {h_electron:.4e} hartree")
print(f"Ring pi-pi* coupling bound: {V_ring:.4e} hartree"
      f" = {V_ring * to_cm:.4f} cm^-1")
print(f"Control pi coefficient on atom 0: {hole[0][0]:.4f}")
print(f"Control |h| one-centre: {one_control:.4e} hartree")
print(f"Control |h| all centres: {h_control:.4e} hartree")
print(f"Control n-pi coupling: {V_control:.4e} hartree"
      f" = {V_control * to_cm:.2f} cm^-1")
print(f"Carbonyl/ring coupling ratio: {V_elsayed / V_ring:.1f}")
print(f"Control/ring coupling ratio: {V_control / V_ring:.1f}")
print(f"Control/ring squared ratio: {(V_control / V_ring)**2:.3e}")
print(f"Unscreened ring coupling bound: {V_ring_bare:.4e} hartree")
print(f"Unscreened control/ring ratio: {V_control_bare / V_ring_bare:.2f}")
print("all good")
```

Running it gives:

```
Fine-structure constant: 0.00729735
Slater exponents C, O: 1.6, 2.2 bohr^-1
Effective charges C, O: 4.0, 6.0 e
Cloud parameters beta C, O: 1.0, 1.3 bohr^-1
Carbonyl bond length: 2.3 bohr
Ring side: 2.6 bohr
Field factor at one ring side: 3.637e-03
<xi> for C, O: 1.0899, 2.8992 bohr^-3
zeta_C: 1.1608e-04 hartree
zeta_O: 4.6315e-04 hartree
Unnormalized pi weights C, O: 0.6, 0.8
p_x overlap C-O: 0.2302
pi coefficients C, O: 0.5430, 0.7240
pi* coefficients C, O: -0.8724, 0.7292
|h_n,pi| one-centre: 3.3532e-04 hartree
|h_n,pi| all centres: 3.4552e-04 hartree
|h_n,pi*| one-centre: 3.3775e-04 hartree
|h_n,pi*| all centres: 3.2261e-04 hartree
1(n pi*)-3(pi pi*) coupling: 1.7276e-04 hartree = 37.92 cm^-1
S0-3(n pi*) coupling: 2.2812e-04 hartree = 50.07 cm^-1
Largest ring three-centre integral: 6.7209e-04 bohr^-3
Neighbour integral, Gaussian: 6.7209e-04 bohr^-3
Neighbour integral, quadrature: 6.7129e-04 bohr^-3
Ring |h_hole|: 6.1589e-08 hartree
Ring |h_electron|: 2.0431e-07 hartree
Ring pi-pi* coupling bound: 1.3295e-07 hartree = 0.0292 cm^-1
Control pi coefficient on atom 0: 0.5260
Control |h| one-centre: 6.1060e-05 hartree
Control |h| all centres: 6.4203e-05 hartree
Control n-pi coupling: 3.2102e-05 hartree = 7.05 cm^-1
Carbonyl/ring coupling ratio: 1299.4
Control/ring coupling ratio: 241.5
Control/ring squared ratio: 5.830e+04
Unscreened ring coupling bound: 8.0875e-06 hartree
Unscreened control/ring ratio: 5.32
all good
```
